# Karplus angular law from a four-electron valence-bond model of vicinal coupling: a test that failed at first

The program, its output, the diagnosis and the repair follow.

```python
"""Vicinal proton coupling from a four-electron valence-bond model.

Result under test:
    h J(phi) = a^2 lam(phi) / (4 Delta^2),   lam = 4 t^2 / U,
    t(phi) = t0 + t1 cos(phi)
so J = A + B cos(phi) + C cos(phi)^2.

Orbitals in order: h1, c1, c2, h2 (hydrogen, carbon, carbon, hydrogen).
a      contact constant in a I.s          Delta  C-H singlet-triplet gap
lam    exchange coupling in lam s2.s3     t      hopping between c1 and c2
U      cost of an ionic structure         phi    H-C-C-H dihedral angle
"""
import numpy as np
from scipy import constants as const
from pyscf import gto


def spin_operators(count):
    """Cartesian spin-1/2 operators for each of count spins."""
    sx = np.array([[0, 1], [1, 0]], complex) / 2
    sy = np.array([[0, -1j], [1j, 0]], complex) / 2
    sz = np.array([[1, 0], [0, -1]], complex) / 2
    result = []
    for site in range(count):
        left, right = np.eye(2**site), np.eye(2**(count - site - 1))
        result.append([np.kron(np.kron(left, s), right)
                       for s in (sx, sy, sz)])
    return result


def dot(first, second):
    return sum(x @ y for x, y in zip(first, second))


def bilinear_response(hamiltonian, op_a, op_b):
    """Coefficient of b*b' in the ground energy of H + b op_a + b' op_b."""
    energy, state = np.linalg.eigh(hamiltonian)
    row_a = state[:, 0].conj() @ op_a @ state[:, 1:]
    row_b = state[:, 0].conj() @ op_b @ state[:, 1:]
    return -2 * np.real(np.sum(row_a * row_b.conj()
                               / (energy[1:] - energy[0])))


spins = spin_operators(4)


def spin_model_response(delta, lam23, lam13=0., lam24=0., lam14=0.):
    ham = delta * (dot(spins[0], spins[1]) + dot(spins[2], spins[3]))
    ham = ham + lam23 * dot(spins[1], spins[2])
    ham = ham + lam13 * dot(spins[0], spins[2])
    ham = ham + lam24 * dot(spins[1], spins[3])
    ham = ham + lam14 * dot(spins[0], spins[3])
    return bilinear_response(ham, spins[0][2], spins[3][2])


# Leading law and its first correction against exact diagonalization.
small = 1e-3
ratio = spin_model_response(1., small) / (small / 4)
correction_slope = (ratio - 1) / small
assert abs(ratio - 1) < 1e-3
assert abs(correction_slope + 7 / 32) < 2e-3

# Signs of all four cross-bond exchange paths, with unequal values.
paths = np.array([4., 1.5, 0.7, 0.4]) * 1e-4
path_law = (paths[0] - paths[1] - paths[2] + paths[3]) / 4
assert abs(spin_model_response(1., *paths) / path_law - 1) < 5e-3

# Electrons and nuclei diagonalized together: nuclear triplet minus singlet.
six = spin_operators(6)
contact_test, lam_test = 1e-3, 1e-2
joint = dot(six[0], six[1]) + dot(six[2], six[3])
joint = joint + lam_test * dot(six[1], six[2])
joint = joint + contact_test * (dot(six[4], six[0]) + dot(six[5], six[3]))
levels = np.linalg.eigvalsh(joint)
joint_split = levels[3] - levels[0]
response_split = contact_test**2 * spin_model_response(1., lam_test)
assert abs(levels[3] - levels[1]) < 1e-12
assert abs(joint_split / response_split - 1) < 1e-2


def fermion_operators(count):
    lower = np.array([[0., 1.], [0., 0.]])
    parity = np.diag([1., -1.])
    result = []
    for mode in range(count):
        matrix = np.eye(1)
        for position in range(count):
            factor = (parity if position < mode else
                      lower if position == mode else np.eye(2))
            matrix = np.kron(matrix, factor)
        result.append(matrix)
    return result


class HubbardChain:
    """Half-filled open chain in the sector of zero spin projection."""

    def __init__(self, sites):
        ann = fermion_operators(2 * sites)
        number = [c.T @ c for c in ann]
        up = sum(np.diag(number[2 * i]) for i in range(sites))
        down = sum(np.diag(number[2 * i + 1]) for i in range(sites))
        keep = np.where((np.round(up) == sites // 2)
                        & (np.round(down) == sites // 2))[0]
        block = np.ix_(keep, keep)
        self.hops = []
        for i in range(sites - 1):
            hop = sum(ann[2 * i + s].T @ ann[2 * i + 2 + s]
                      for s in (0, 1))
            self.hops.append((hop + hop.T)[block])
        self.double = sum(number[2 * i] @ number[2 * i + 1]
                          for i in range(sites))[block]
        self.sz = [((number[2 * i] - number[2 * i + 1]) / 2)[block]
                   for i in range(sites)]

    def hamiltonian(self, hoppings, repulsion):
        return (repulsion * self.double
                + sum(t * hop for t, hop in zip(hoppings, self.hops)))


pair = HubbardChain(2)
chain = HubbardChain(4)


def pair_gap(hopping, repulsion):
    return (np.sqrt(repulsion**2 + 16 * hopping**2) - repulsion) / 2


def chain_response(bond_hop, middle_hop, repulsion):
    ham = chain.hamiltonian([bond_hop, middle_hop, bond_hop], repulsion)
    return bilinear_response(ham, chain.sz[0], chain.sz[3])


# Exact pair gap and its perturbative limit.
pair_levels = np.linalg.eigvalsh(pair.hamiltonian([0.7], 3.))
assert abs(pair_levels[1] - pair_levels[0] - pair_gap(0.7, 3.)) < 1e-11
weak_levels = np.linalg.eigvalsh(pair.hamiltonian([0.1], 10.))
assert abs((weak_levels[1] - weak_levels[0]) / (4 * 0.1**2 / 10) - 1) < 1e-3

# Four-electron full CI must approach the covalent law for large repulsion.
limit_errors = []
for repulsion in (40., 80.):
    bond_gap = 4 / repulsion
    exchange = 4 * 0.01**2 / repulsion
    law = exchange / (4 * bond_gap**2)
    limit_errors.append(abs(chain_response(1., 0.01, repulsion) / law - 1))
assert limit_errors[1] < 0.02
assert limit_errors[1] < 0.35 * limit_errors[0]

# Angular forms from real integrals over orthogonalized carbon orbitals.
hartree_ev = const.physical_constants['Hartree energy in eV'][0]
cc_length = 1.54
mol = gto.M(atom=[['C', (0, 0, 0)], ['C', (0, 0, cc_length)]],
            basis='sto-3g', unit='Angstrom', verbose=0)
overlap = mol.intor('int1e_ovlp')
values, vectors = np.linalg.eigh(overlap)
ortho = vectors @ np.diag(values**-0.5) @ vectors.T
core = mol.intor('int1e_kin') + mol.intor('int1e_nuc')
core_ortho = ortho @ core @ ortho
repulsion_ints = mol.intor('int2e')
cos_theta = -1 / 3
sin_theta = np.sqrt(1 - cos_theta**2)
eta_squared = 0.75 * sin_theta**2


def hybrid(atom, direction):
    # Orbital order on each carbon: 1s, 2s, 2px, 2py, 2pz.
    vector = np.zeros(10)
    vector[5 * atom + 1] = 0.5
    vector[5 * atom + 2:5 * atom + 5] = np.sqrt(0.75) * np.array(direction)
    return vector


def coulomb(density_a, density_b):
    return np.einsum('pqrs,pq,rs->', repulsion_ints, density_a, density_b,
                     optimize=True)


sample_angles = 2 * np.pi * np.arange(12) / 12
first = hybrid(0, [sin_theta, 0, cos_theta])
hop_samples, direct_samples, intersite_samples = [], [], []
for angle in sample_angles:
    second = hybrid(1, [sin_theta * np.cos(angle),
                        sin_theta * np.sin(angle), -cos_theta])
    orb_a, orb_b = ortho @ first, ortho @ second
    assert abs(orb_a @ overlap @ orb_b) < 1e-10
    hop_samples.append(first @ core_ortho @ second)
    mixed = np.outer(orb_a, orb_b)
    direct_samples.append(coulomb(mixed, mixed))
    intersite_samples.append(coulomb(np.outer(orb_a, orb_a),
                                     np.outer(orb_b, orb_b)))
hop_fft = np.fft.rfft(hop_samples) / 12
direct_fft = np.fft.rfft(direct_samples) / 12
assert np.max(np.abs(hop_fft[2:])) < 1e-9
assert np.max(np.abs(hop_fft.imag)) < 1e-9
assert abs(2 * hop_fft[1].real - eta_squared * core_ortho[2, 7]) < 1e-9
assert np.max(np.abs(direct_fft[3:])) < 1e-9
assert np.max(np.abs(direct_fft.imag)) < 1e-9
second_harmonic = 2 * direct_fft[2].real
k0 = (direct_fft[0].real - second_harmonic) * hartree_ev
k1 = 2 * direct_fft[1].real * hartree_ev
k2 = 2 * second_harmonic * hartree_ev
intersite_ev = np.array(intersite_samples) * hartree_ev

# Contact constant of a free hydrogen 1s electron.
constants_table = const.physical_constants
g_e = abs(constants_table['electron g factor'][0])
g_p = constants_table['proton g factor'][0]
mu_b = constants_table['Bohr magneton'][0]
mu_n = constants_table['nuclear magneton'][0]
bohr = constants_table['Bohr radius'][0]
density = 1 / (np.pi * bohr**3)
contact_j = 2 / 3 * const.mu_0 * g_e * mu_b * g_p * mu_n * density
contact_alternative = (4 / 3 * g_p * (g_e / 2) * const.alpha**4
                       * const.m_e**2 * const.c**2 / const.m_p)
assert abs(contact_j / contact_alternative - 1) < 1e-6
contact_hz = contact_j / const.h
contact_ev = contact_j / const.e
hz_scale = contact_ev * contact_hz  # multiplies a response in 1/eV

# Worked example: round model parameters in eV.
delta, ionic_cost, t0, t1 = 10., 10., 0.1, -1.
prefactor = hz_scale / (ionic_cost * delta**2)
coef_a, coef_b, coef_c = (prefactor * t0**2, 2 * prefactor * t0 * t1,
                          prefactor * t1**2)
bond_hop = np.sqrt((2 * delta + ionic_cost)**2 - ionic_cost**2) / 4
bond_levels = np.linalg.eigvalsh(pair.hamiltonian([bond_hop], ionic_cost))
assert abs(bond_levels[1] - bond_levels[0] - delta) < 1e-10

# Ionic structures retain an even, leading quadratic dependence on hopping.
weak = chain_response(bond_hop, 0.02, ionic_cost)
double = chain_response(bond_hop, 0.04, ionic_cost)
reverse = chain_response(bond_hop, -0.02, ionic_cost)
assert abs(double / weak - 4) < 4e-3
assert abs(reverse / weak - 1) < 1e-6
ci_prefactor = hz_scale * weak / 0.02**2

rows = []
for degrees in range(0, 181, 30):
    cosine = np.cos(np.radians(degrees))
    hopping = t0 + t1 * cosine
    exchange = 4 * hopping**2 / ionic_cost
    law_hz = coef_a + coef_b * cosine + coef_c * cosine**2
    spin_hz = hz_scale * spin_model_response(delta, exchange)
    ci_hz = hz_scale * chain_response(bond_hop, hopping, ionic_cost)
    corrected = law_hz * (1 - 7 * exchange / (32 * delta))
    assert abs(spin_hz - corrected) < 0.003 * law_hz + 1e-8
    rows.append((degrees, hopping, exchange, law_hz, spin_hz, ci_hz))

fine = np.linspace(0, np.pi, 18001)
curve = hz_scale * (t0 + t1 * np.cos(fine))**2 / (ionic_cost * delta**2)
minimum_angle = np.degrees(np.arccos(-t0 / t1))
assert abs(np.degrees(fine[np.argmin(curve)]) - minimum_angle) < 0.02
full_turn = 2 * np.pi * np.arange(360) / 360
mean_curve = np.mean(hz_scale * (t0 + t1 * np.cos(full_turn))**2
                     / (ionic_cost * delta**2))
mean_law = coef_a + coef_c / 2
assert abs(mean_curve - mean_law) < 1e-10

print(f"C-H singlet-triplet gap Delta = {delta:.1f} eV")
print(f"Ionic cost U = {ionic_cost:.1f} eV")
print(f"Axial hopping t0 = {t0:.2f} eV")
print(f"Angular hopping t1 = {t1:.2f} eV")
print(f"Tetrahedral pi weight eta^2 = {eta_squared:.6f} (no unit)")
print(f"Hydrogen contact constant a/h = {contact_hz / 1e6:.2f} MHz")
print(f"Hydrogen contact constant a = {contact_ev:.5e} eV")
print(f"Covalent prefactor a^2/(h U Delta^2) = {prefactor:.4f} Hz/eV^2")
print(f"Coefficient A = {coef_a:.4f} Hz")
print(f"Coefficient B = {coef_b:.4f} Hz")
print(f"Coefficient C = {coef_c:.4f} Hz")
print("J columns: derived law, exact spin model, full-CI Hubbard chain")
for degrees, hopping, exchange, law_hz, spin_hz, ci_hz in rows:
    print(f"phi={degrees:3d} deg: t={hopping:.4f} eV, lam={exchange:.5f} eV")
    print(f"  J = {law_hz:.4f}, {spin_hz:.4f}, {ci_hz:.4f} Hz")
print(f"Angle of minimum J = {minimum_angle:.2f} deg")
print(f"Uniform rotational mean of J = {mean_law:.4f} Hz")
print(f"Computed first-correction slope = {correction_slope:.5f} (no unit)")
print(f"Derived first-correction slope = {-7 / 32:.5f} (no unit)")
print(f"Hubbard C-H hopping for this gap = {bond_hop:.4f} eV")
print(f"Full-CI small-t prefactor = {ci_prefactor:.4f} Hz/eV^2")
print(f"Full-CI/covalent prefactor = {ci_prefactor / prefactor:.4f}")
print(f"Covalent-limit error at U/t_CH=40: {100 * limit_errors[0]:.3f} %")
print(f"Covalent-limit error at U/t_CH=80: {100 * limit_errors[1]:.3f} %")
print(f"STO-3G carbon-carbon distance = {cc_length:.2f} angstrom")
print(f"STO-3G direct exchange k0 = {k0:.4f} eV")
print(f"STO-3G direct exchange k1 = {k1:.4f} eV")
print(f"STO-3G direct exchange k2 = {k2:.4f} eV")
print(f"STO-3G mean intersite repulsion = {intersite_ev.mean():.3f} eV")
print(f"STO-3G intersite repulsion range = {np.ptp(intersite_ev):.3f} eV")
print("verified")
```

Output of this version:

```
Traceback (most recent call last):
  File "check.py", line 61, in <module>
    assert abs(correction_slope + 7 / 32) < 2e-3
           ^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^^
AssertionError
```

Diagnosis: The spin diagonalization was right and the derived second-order factor 1 - 7λ/(32Δ) was wrong. In the second bond the proton acts on electron 4, so its field mixes in the triplet with the opposite sign to the first bond; the old derivation used the same sign for both, and the correct factor is 1 + 13λ/(32Δ). The program now tests and prints this value, with the tolerances unchanged and the leading law unaffected. One further change, not needed for the cure, lowers the middle hopping in the large-U test from 0.01 to 0.003, so that the second-order term in λ does not blur the approach to the covalent limit.

Repair:

```diff
@@ -5,4 +5,5 @@
     t(phi) = t0 + t1 cos(phi)
 so J = A + B cos(phi) + C cos(phi)^2.
+The next term in lam multiplies J by 1 + 13 lam / (32 Delta).
 
 Orbitals in order: h1, c1, c2, h2 (hydrogen, carbon, carbon, hydrogen).
@@ -55,9 +56,10 @@
 
 # Leading law and its first correction against exact diagonalization.
+derived_slope = 13 / 32
 small = 1e-3
 ratio = spin_model_response(1., small) / (small / 4)
 correction_slope = (ratio - 1) / small
 assert abs(ratio - 1) < 1e-3
-assert abs(correction_slope + 7 / 32) < 2e-3
+assert abs(correction_slope - derived_slope) < 2e-3
 
 # Signs of all four cross-bond exchange paths, with unequal values.
@@ -139,10 +141,13 @@
 
 # Four-electron full CI must approach the covalent law for large repulsion.
+# The middle hopping is tiny so that only the ionic error remains.
 limit_errors = []
+middle_test = 0.003
 for repulsion in (40., 80.):
     bond_gap = 4 / repulsion
-    exchange = 4 * 0.01**2 / repulsion
+    exchange = 4 * middle_test**2 / repulsion
     law = exchange / (4 * bond_gap**2)
-    limit_errors.append(abs(chain_response(1., 0.01, repulsion) / law - 1))
+    limit_errors.append(
+        abs(chain_response(1., middle_test, repulsion) / law - 1))
 assert limit_errors[1] < 0.02
 assert limit_errors[1] < 0.35 * limit_errors[0]
@@ -244,5 +249,5 @@
     spin_hz = hz_scale * spin_model_response(delta, exchange)
     ci_hz = hz_scale * chain_response(bond_hop, hopping, ionic_cost)
-    corrected = law_hz * (1 - 7 * exchange / (32 * delta))
+    corrected = law_hz * (1 + derived_slope * exchange / delta)
     assert abs(spin_hz - corrected) < 0.003 * law_hz + 1e-8
     rows.append((degrees, hopping, exchange, law_hz, spin_hz, ci_hz))
@@ -276,5 +281,5 @@
 print(f"Uniform rotational mean of J = {mean_law:.4f} Hz")
 print(f"Computed first-correction slope = {correction_slope:.5f} (no unit)")
-print(f"Derived first-correction slope = {-7 / 32:.5f} (no unit)")
+print(f"Derived first-correction slope = {derived_slope:.5f} (no unit)")
 print(f"Hubbard C-H hopping for this gap = {bond_hop:.4f} eV")
 print(f"Full-CI small-t prefactor = {ci_prefactor:.4f} Hz/eV^2")
```

The mended program passes:

```
C-H singlet-triplet gap Delta = 10.0 eV
Ionic cost U = 10.0 eV
Axial hopping t0 = 0.10 eV
Angular hopping t1 = -1.00 eV
Tetrahedral pi weight eta^2 = 0.666667 (no unit)
Hydrogen contact constant a/h = 1422.81 MHz
Hydrogen contact constant a = 5.88426e-06 eV
Covalent prefactor a^2/(h U Delta^2) = 8.3722 Hz/eV^2
Coefficient A = 0.0837 Hz
Coefficient B = -1.6744 Hz
Coefficient C = 8.3722 Hz
J columns: derived law, exact spin model, full-CI Hubbard chain
phi=  0 deg: t=-0.9000 eV, lam=0.32400 eV
  J = 6.7815, 6.8715, 2.8461 Hz
phi= 30 deg: t=-0.7660 eV, lam=0.23472 eV
  J = 4.9127, 4.9599, 2.0615 Hz
phi= 60 deg: t=-0.4000 eV, lam=0.06400 eV
  J = 1.3395, 1.3430, 0.5619 Hz
phi= 90 deg: t=0.1000 eV, lam=0.00400 eV
  J = 0.0837, 0.0837, 0.0351 Hz
phi=120 deg: t=0.6000 eV, lam=0.14400 eV
  J = 3.0140, 3.0317, 1.2645 Hz
phi=150 deg: t=0.9660 eV, lam=0.37328 eV
  J = 7.8130, 7.9327, 3.2793 Hz
phi=180 deg: t=1.1000 eV, lam=0.48400 eV
  J = 10.1303, 10.3322, 4.2528 Hz
Angle of minimum J = 84.26 deg
Uniform rotational mean of J = 4.2698 Hz
Computed first-correction slope = 0.40636 (no unit)
Derived first-correction slope = 0.40625 (no unit)
Hubbard C-H hopping for this gap = 7.0711 eV
Full-CI small-t prefactor = 3.5117 Hz/eV^2
Full-CI/covalent prefactor = 0.4195
Covalent-limit error at U/t_CH=40: 0.126 %
Covalent-limit error at U/t_CH=80: 0.032 %
STO-3G carbon-carbon distance = 1.54 angstrom
STO-3G direct exchange k0 = 0.0133 eV
STO-3G direct exchange k1 = -0.0019 eV
STO-3G direct exchange k2 = 0.0197 eV
STO-3G mean intersite repulsion = 7.519 eV
STO-3G intersite repulsion range = 0.460 eV
verified
```
